# Capillary pull-in height of neighbouring electrode walls

## Premises and conventions

Two equal upright walls, clamped at the foot, free at the tip.

- $L$: wall height. $b$: thickness. $g$: gap between the undeformed walls. $x$: height above the clamp.
- All forces and moments are per unit length along the walls. Nothing varies along that direction.
- $E$: ratio of bending stress to bending strain. It equals Young's modulus $Y$ if the wall is free to contract along its length, and $Y/(1-\nu^2)$ if strain along its length is blocked ($\nu$: Poisson's ratio).
- $\gamma$: surface tension. $\theta$: contact angle measured through the liquid, $0\le\theta<\pi/2$.
- $u_1,u_2$: tip displacements, each counted positive towards the other wall. Tip gap: $d=g-u_1-u_2$.

Model assumptions:

1. The walls are linearly elastic, bend with small slope, and have no shear deformation or initial stress.
2. A continuous liquid fills the gap from foot to tip at every deflection; displaced liquid leaves. The outer faces are dry and at ambient pressure.
3. The meniscus sits at the tips, where the walls are treated as parallel. Gravity is left out.
4. The pressure difference is the sole load; the force at the contact line is left out.
5. Lumped model: the pressure set by the tip gap $d$ acts uniformly over the whole height.
6. The motion is overdamped and starts from straight walls.

## Step 1: Laplace pressure

The meniscus is a circular arc of radius $r$ across the gap. Its tangent makes the angle $\theta$ with the wall, so its radius makes the angle $\theta$ with the wall normal. Half the gap is therefore

$$\frac d2=r\cos\theta .$$

The curvature along the walls is zero. The Young–Laplace law then gives the pressure deficit of the liquid:

$$p=\frac{\gamma}{r}=\frac{2\gamma\cos\theta}{d}. \tag{1}$$

For $\theta<\pi/2$ the centre of curvature lies on the gas side, so the liquid pressure is below ambient. Both walls are pushed inwards.

## Step 2: Tip stiffness under uniform load

Let $w(x)$ be the inward deflection. At distance $y$ from the mid-plane the bending strain has magnitude $|y|\,w''$. The moment is

$$M=E w''\int_{-b/2}^{b/2}y^2\,dy=\frac{Eb^3}{12}\,w''.$$

The load above height $x$ supplies

$$M(x)=\int_x^L p\,(x'-x)\,dx'=\frac p2(L-x)^2 .$$

Equate the two:

$$w''=\frac{6p}{Eb^3}(L-x)^2 .$$

Integrate with $w'(0)=0$:

$$w'(x)=\frac{2p}{Eb^3}\left[L^3-(L-x)^3\right].$$

Integrate again with $w(0)=0$:

$$w(x)=\frac{2p}{Eb^3}\left[L^3x+\frac{(L-x)^4-L^4}{4}\right].$$

At the tip,

$$w(L)=\frac{3pL^4}{2Eb^3},\qquad w'(L)=\frac{2pL^3}{Eb^3}=\frac{4}{3}\,\frac{w(L)}{L}.$$

Define the stiffness as pressure per tip displacement:

$$k=\frac{p}{w(L)}=\frac{2Eb^3}{3L^4}. \tag{2}$$

## Step 3: Equilibrium

The net inward pressure on wall $i$ is

$$F_i=\frac{2\gamma\cos\theta}{g-u_1-u_2}-k u_i . \tag{3}$$

In equilibrium $F_1=F_2=0$. Subtraction gives $k(u_1-u_2)=0$, so $u_1=u_2=u$ and $d=g-2u$. What remains is

$$u(g-2u)=A,\qquad A=\frac{2\gamma\cos\theta}{k}=\frac{3\gamma\cos\theta\,L^4}{Eb^3}. \tag{4}$$

Complete the square on the left:

$$u(g-2u)=\frac{g^2}{8}-2\left(u-\frac g4\right)^2 .$$

The maximum is $g^2/8$, reached at $u=g/4$. Hence:

- $A<g^2/8$: two equilibria, one on each side of $g/4$.
- $A=g^2/8$: one equilibrium, at $g/4$.
- $A>g^2/8$: no equilibrium with open tips.

## Step 4: Stability

Disturb the tips independently by $\delta u_1,\delta u_2$. Linearising (3),

$$\delta F_i=-k\,\delta u_i+\frac{2\gamma\cos\theta}{d^2}(\delta u_1+\delta u_2).$$

Two modes decouple.

**Tips move in the same direction in space**, $\delta u_1=-\delta u_2$. The gap is unchanged and the restoring stiffness is $k>0$. This mode is stable.

**Tips approach each other**, $\delta u_1=\delta u_2$. The restoring stiffness is

$$k_{\rm s}=k-\frac{4\gamma\cos\theta}{d^2}.$$

Equilibrium requires $2\gamma\cos\theta=kud$. Insert this and $d=g-2u$:

$$k_{\rm s}=k\left(1-\frac{2u}{d}\right)=k\,\frac{g-4u}{g-2u}. \tag{5}$$

So $k_{\rm s}>0$ for $u<g/4$, and $k_{\rm s}<0$ for $g/4<u<g/2$. The lower equilibrium is stable, the upper one unstable. The stiffness vanishes when each tip has moved $g/4$; the tip gap is then $g/2$.

## Step 5: Motion from straight walls

Overdamped motion obeys $\eta\,\dot u_i=F_i$ with a damping constant $\eta>0$. Both tips start at zero under the same law, so $u_1=u_2=u$ throughout, and

$$\eta\,\dot u=k\,\frac{A-u(g-2u)}{g-2u}.$$

- If $A<g^2/8$, the right side is positive from $u=0$ up to the lower equilibrium. The tips approach that equilibrium and stay apart.
- If $A>g^2/8$, the numerator is at least $k(A-g^2/8)$ and the denominator at most $g$. The speed has a positive lower bound, so the tips meet in finite time.
- If $A=g^2/8$, the tips approach $g/4$ from below, but any symmetric push beyond $g/4$ grows. This is the marginal case.

## Result

Stable separation requires $A<g^2/8$. With (4),

$$\frac{3\gamma\cos\theta\,L^4}{Eb^3}<\frac{g^2}{8},$$

and therefore

$$\boxed{L^4<L_c^4=\frac{E\,b^3g^2}{24\,\gamma\cos\theta}} \tag{6}$$

Below the threshold, (4) reads $2u^2-gu+A=0$. From (4) and (6), $A=\frac{g^2}{8}\left(\frac{L}{L_c}\right)^4$. The stable root is

$$u=\frac g4\left[1-\sqrt{1-\left(\frac{L}{L_c}\right)^4}\,\right]. \tag{7}$$

It rises from zero to $g/4$ as $L$ rises from zero to $L_c$.

## Consequences

**Scaling.** $L_c\propto E^{1/4}b^{3/4}g^{1/2}(\gamma\cos\theta)^{-1/4}$. Doubling the permitted height at fixed $b$, $g$ and $E$ requires $\gamma\cos\theta$ to fall by a factor of 16.

**Best division of a fixed pitch.** Hold $a=b+g$ fixed and maximise $b^3(a-b)^2$. The logarithmic derivative vanishes when

$$\frac3b=\frac{2}{a-b}\quad\Rightarrow\quad b=\frac{3a}{5},\qquad g=\frac{2a}{5}.$$

The product vanishes at $b=0$ and $b=a$ and is positive between them, so this single stationary point is the maximum.

**Rigid neighbour.** If one wall cannot move, $d=g-u$ and equilibrium reads $u(g-u)=A$. The maximum is $g^2/4$, at $u=g/2$. The bound on $L^4$ doubles, so the critical height grows by the factor $2^{1/4}$.

## Numerical illustration

Model: two polysilicon walls after HF release and rinse, with rinse liquid left between them alone.

| Quantity | Value | Status |
|---|---|---|
| $b$ | 50 nm | given |
| $g$ | 100 nm | given |
| $L$ | 500 nm | given |
| $E$ | 160 GPa | assumed |
| $\gamma$ | 0.07 N/m | assumed |
| $\theta$ | 0 | assumed |

**Threshold.** Equation (6) gives $L_c=$ 587 nm, an aspect ratio $L_c/b$ of 11.7. At the threshold each tip has moved $g/4=$ 25 nm, and the tip slope is $g/(3L_c)=$ 0.0567.

**Chosen wall.** Its height is below $L_c$, so the pair stays apart. Equation (7) gives $u=$ 7.77 nm for each tip. The remaining tip gap is 84.5 nm, and by (1) the liquid pressure lies 1.66 MPa below ambient.

These numbers belong to the model with the assumed $E$, $\gamma$ and $\theta$.